# Inward compound growth on a wire and the halved completion time: a numerical check

```python
# Result under test: a compound growing inward on a wire of radius R, without
# volume change and under diffusion control, obeys
#   K t = F(a) = (R^2 - a^2)/4 - (a^2/2) ln(R/a),
# so the core (radius a) vanishes at R^2/(4K), half the time R^2/(2K) that a
# planar layer needs to reach thickness R.
# K = D*eps; D = diffusivity of the inward-moving species in the compound;
# eps = (concentration difference across layer)/(concentration at core side).
# The full time-dependent moving-boundary problem is solved as the independent
# check. It uses units R = D = 1 and core-side concentration = 1.
import numpy as np
from scipy.integrate import quad, solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import erf
from scipy.constants import k as k_boltzmann, e as e_charge


def growth_function(a):
    """F(a) for unit wire radius."""
    return (1 - a**2) / 4 + 0.5 * a**2 * np.log(a)


def planar_lambda(eps):
    """Exact planar front x = 2*lambda*sqrt(D t)."""
    return brentq(lambda s: np.sqrt(np.pi) * s * np.exp(s*s) * erf(s) - eps,
                  1e-8, 3.0, xtol=1e-15)


def full_solution(eps, n, z_end=6.0):
    """Diffusion in the shell with a moving core, no steady-state assumption.
    Coordinate y = ln(1/r)/Z with Z = ln(1/a); Z is the marching variable.
    w = excess concentration divided by its surface value."""
    y = np.linspace(0, 1, n + 1)
    h = y[1]
    lam = planar_lambda(eps)
    z0 = 0.01
    w_start = 1 - erf(lam * y) / erf(lam)
    t_start = growth_function(np.exp(-z0)) / (2 * lam**2)

    def content(w, z):
        r = np.exp(-y * z)
        return (1 - np.exp(-2*z)) / 2 + eps * simpson(w * r**2 * z, x=y)

    def front_gradient(w):
        return -(3*w[-1] - 4*w[-2] + w[-3]) / (2*h)

    def rhs(z, state):
        w = np.concatenate(([1.0], state[:n-1], [0.0]))
        z_rate = eps * front_gradient(w) * np.exp(2*z) / z
        w_yy = (w[2:] - 2*w[1:-1] + w[:-2]) / h**2
        w_y = (w[2:] - w[:-2]) / (2*h)
        yi = y[1:-1]
        dw = np.exp(2*yi*z) / z**2 * w_yy / z_rate + yi / z * w_y
        surface_gradient = (3*w[0] - 4*w[1] + w[2]) / (2*h)
        inflow = eps * surface_gradient / z
        return np.concatenate((dw, [1 / z_rate, inflow / z_rate]))

    start = np.concatenate((w_start[1:-1], [t_start, content(w_start, z0)]))
    z_out = np.linspace(0.1, z_end, 400)
    sol = solve_ivp(rhs, (z0, z_end), start, method="BDF", t_eval=z_out,
                    rtol=1e-7, atol=1e-9)
    assert sol.success
    identity_error, balance_error, speed = [], [], []
    for j, z in enumerate(z_out):
        w = np.concatenate(([1.0], sol.y[:n-1, j], [0.0]))
        t = sol.y[n-1, j]
        stored = simpson(np.exp(-2*y*z) * y * z**2 * w, x=y)
        right = growth_function(np.exp(-z)) + eps * stored
        identity_error.append(abs(eps * t / right - 1))
        balance_error.append(abs(sol.y[n, j] / content(w, z) - 1))
        speed.append(eps * front_gradient(w) * np.exp(z) / z)
    a = np.exp(-z_out)
    time = sol.y[n-1]
    excess = eps * time / growth_function(a) - 1
    return dict(a=a, time=time, excess=excess, speed=np.array(speed),
                identity=max(identity_error), balance=max(balance_error))


# Closed integrals against quadrature
for a in (0.0, 0.2, 0.7):
    numeric = quad(lambda s: s * np.log(1/s), a, 1)[0]
    closed = 0.25 if a == 0 else growth_function(a)
    assert abs(numeric - closed) < 1e-9
cylinder = quad(lambda s: s * np.log(1/s), 0, 1)[0]
planar = quad(lambda s: 1 - s, 0, 1)[0]
sphere = quad(lambda s: s**2 * (1/s - 1), 0, 1)[0]
assert abs(cylinder / planar - 0.5) < 1e-9
assert abs(sphere / planar - 1/3) < 1e-9
thin = 0.01
thin_numeric = quad(lambda s: s * np.log(1/s), 1 - thin, 1)[0]
assert abs(thin_numeric / (thin**2/2) - (1 - thin/3)) < 2e-5

# Full moving-boundary solution: law, bounds, identity and species balance
runs = {}
for eps in (0.2, 0.02, 0.002):
    run = full_solution(eps, 120)
    runs[eps] = run
    assert run["excess"].min() > -2e-5
    assert run["excess"].max() < eps + 2e-5
    assert run["identity"] < 1e-3      # second-order mesh error
    assert run["balance"] < 1e-3       # second-order mesh error
    planar_time = 1 / (4 * planar_lambda(eps)**2)
    run["planar_excess"] = 2 * eps * planar_time - 1
    assert abs(run["planar_excess"] - eps/3) < eps**2
    run["ratio"] = run["time"][-1] / planar_time
assert abs(runs[0.002]["ratio"] - 0.5) < 0.002
slow = runs[0.002]
a_slow = slow["a"][np.argmin(slow["speed"])]
assert abs(a_slow - np.exp(-1)) < 0.02  # flat minimum on a finite sampling
assert abs(slow["speed"].min() / (0.002 * np.e) - 1) < 0.01
fine = full_solution(0.02, 240)
mesh_shift = fine["excess"][-1] - runs[0.02]["excess"][-1]
assert abs(mesh_shift) < 5e-4

# Worked example: rough values for Fe2B growth on iron near 1200 K
radius = 100.0           # um
diffusivity = 20.0       # um^2/s
eps = 0.02
K = diffusivity * eps
t_planar = radius**2 / (2*K)
t_core = radius**2 / (4*K)

# Volume ratio: outer radius follows from conservation of cross-section
z = 1.2
outer = lambda a: np.sqrt(a*a + z * (1 - a*a))
t_swollen = z * quad(lambda a: a * np.log(outer(a)/a), 0, 1)[0]
swell_factor = z**2 * np.log(z) / (z - 1)
assert abs(4 * t_swollen - swell_factor) < 1e-8
t_swollen_planar = z * quad(lambda depth: z * depth, 0, 1)[0]
ratio_same_metal = t_swollen / t_swollen_planar
assert abs(ratio_same_metal - np.log(z) / (2*(z - 1))) < 1e-8
ratio_same_layer = t_swollen / planar

# Reaction resistance at the core, written as a length
reaction_length = 1.0    # um
ell = reaction_length / radius
t_core_reaction = quad(lambda a: a*np.log(1/a) + ell, 0, 1)[0]
t_planar_reaction = quad(lambda x: x + ell, 0, 1)[0]
assert abs(t_core_reaction - (0.25 + ell)) < 1e-9
assert abs(t_planar_reaction - (0.5 + ell)) < 1e-9

# Temperature error
T, dT, activation = 1200.0, 10.0, 1.7
kT_per_K = k_boltzmann / e_charge
rate_factor = np.exp(activation/kT_per_K * (1/T - 1/(T + dT)))

print(f"wire radius R = {radius:.0f} um")
print(f"diffusivity D = {diffusivity:.0f} um^2/s")
print(f"relative concentration difference eps = {eps:.2f}")
print(f"growth constant K = {K:.2f} um^2/s")
print(f"planar time to thickness R = {t_planar:.0f} s = {t_planar/3600:.2f} h")
print(f"wire core vanishes at = {t_core:.0f} s = {t_core/3600:.2f} h")
print(f"time ratio wire/planar, quadrature = {cylinder/planar:.6f}")
print(f"time ratio sphere/planar, quadrature = {sphere/planar:.6f}")
print("thickness (um), wire time (s), planar time (s), ratio")
for thickness in (10, 25, 50, 75, 90):
    tw = radius**2 * growth_function(1 - thickness/radius) / K
    tp = thickness**2 / (2*K)
    print(f"  {thickness:3d}  {tw:8.1f}  {tp:8.1f}  {tw/tp:.4f}")
a_half = brentq(lambda a: growth_function(a) - 0.125, 1e-6, 0.999)
print(f"core radius at half the wire time = {a_half*radius:.1f} um")
print(f"core radius at least speed, R/e = {radius/np.e:.1f} um")
print(f"least front speed = {np.e*K/radius:.5f} um/s")
t_slow = growth_function(np.exp(-1)) / 0.25
assert abs(t_slow - (1 - 3*np.exp(-2))) < 1e-12
print(f"fraction of wire time at least speed = {t_slow:.4f}")
print(f"full solution, eps=0.002: least speed at a/R = {a_slow:.3f}")
print("full solution, core followed down to a/R = "
      f"{runs[0.02]['a'][-1]:.5f}")
print("eps, wire time excess, planar time excess, time ratio")
for value, run in runs.items():
    print(f"  {value:.3f}  {run['excess'][-1]:.5f}"
          f"  {run['planar_excess']:.5f}  {run['ratio']:.5f}")
print(f"mesh 120 to 240, shift of excess at eps=0.02 = {mesh_shift:.1e}")
print("largest identity error, all eps = "
      f"{max(r['identity'] for r in runs.values()):.1e}")
print("largest species-balance error, all eps = "
      f"{max(r['balance'] for r in runs.values()):.1e}")
print(f"volume ratio z (rough) = {z:.1f}")
print(f"wire time factor from swelling = {swell_factor:.3f}")
print(f"wire time with swelling = {t_core*swell_factor:.0f} s")
print(f"ratio, same metal depth consumed = {ratio_same_metal:.3f}")
print(f"ratio, planar compound thickness R = {ratio_same_layer:.3f}")
print(f"assumed reaction length = {reaction_length:.1f} um")
print(f"wire time with reaction = {t_core_reaction*radius**2/K:.0f} s")
print(f"planar time with reaction = {t_planar_reaction*radius**2/K:.0f} s")
print(f"ratio with reaction = {t_core_reaction/t_planar_reaction:.4f}")
print(f"temperature = {T:.0f} K, error = {dT:.0f} K")
print(f"activation energy (rough) = {activation:.1f} eV")
print(f"rate factor from temperature error = {rate_factor:.3f}")
print("PASS")
```

Printed output:

```
wire radius R = 100 um
diffusivity D = 20 um^2/s
relative concentration difference eps = 0.02
growth constant K = 0.40 um^2/s
planar time to thickness R = 12500 s = 3.47 h
wire core vanishes at = 6250 s = 1.74 h
time ratio wire/planar, quadrature = 0.500000
time ratio sphere/planar, quadrature = 0.333333
thickness (um), wire time (s), planar time (s), ratio
   10     120.7     125.0  0.9658
   25     711.6     781.2  0.9109
   50    2521.4    3125.0  0.8069
   75    4776.3    7031.2  0.6793
   90    5899.7   10125.0  0.5827
core radius at half the wire time = 43.2 um
core radius at least speed, R/e = 36.8 um
least front speed = 0.01087 um/s
fraction of wire time at least speed = 0.5940
full solution, eps=0.002: least speed at a/R = 0.367
full solution, core followed down to a/R = 0.00248
eps, wire time excess, planar time excess, time ratio
  0.200  0.12680  0.06501  0.52897
  0.020  0.01478  0.00665  0.50400
  0.002  0.00159  0.00067  0.50042
mesh 120 to 240, shift of excess at eps=0.02 = 4.0e-07
largest identity error, all eps = 1.0e-05
largest species-balance error, all eps = 2.6e-05
volume ratio z (rough) = 1.2
wire time factor from swelling = 1.313
wire time with swelling = 8204 s
ratio, same metal depth consumed = 0.456
ratio, planar compound thickness R = 0.656
assumed reaction length = 1.0 um
wire time with reaction = 6500 s
planar time with reaction = 12750 s
ratio with reaction = 0.5098
temperature = 1200 K, error = 10 K
activation energy (rough) = 1.7 eV
rate factor from temperature error = 1.146
PASS
```
